# The Kane Bands of HgCdTe at the Gapless Composition

**The system.** HgCdTe is an alloy of HgTe and CdTe with the zinc-blende structure. At $\mathbf k=0$ an s-like doublet, $\Gamma_6$, lies close to a p-like quartet, $\Gamma_8$. In CdTe the doublet is above the quartet; in HgTe it is below. An intermediate composition therefore exists at which the two levels coincide, and this is what "gapless composition" means here. The alloy is treated as a crystal with an averaged periodic potential $V$.

**The model.** Let $E_g=E(\Gamma_6)-E(\Gamma_8)$, with either sign allowed, and put the zero of energy at $\Gamma_8$. The split-off doublet $\Gamma_7$ lies at $-\Delta$. The basis consists of real orbitals $S$, $X$, $Y$, $Z$ at $\mathbf k=0$, each with two spin states. All other bands are neglected, as is the dependence of the spin-orbit coupling on $\mathbf k$. The momentum matrix element and the Kane energy are

$$\langle S|p_x|X\rangle=\frac{i m_0P}{\hbar},\qquad E_p=\frac{2m_0P^2}{\hbar^2},$$

where $m_0$ is the free-electron mass and the sign of $X$ is chosen so that $P>0$. As model inputs, take $E_p=18.8$ eV, a value of the size appropriate to these alloys (roughly 19 eV), and, where a finite splitting is needed, the round value $\Delta=1.0$ eV. Digits beyond the second in the results serve only to compare formulas within the model.

## Part (a)

**Question.** Derive the Hamiltonian for the eight amplitudes at wave vector $\mathbf k$. Which p orbital does $S$ couple to?

**Answer.** Write the Bloch state as $e^{i\mathbf k\cdot\mathbf r}u(\mathbf r)$, with $u$ periodic. Since $\mathbf p\,e^{i\mathbf k\cdot\mathbf r}u=e^{i\mathbf k\cdot\mathbf r}(\mathbf p+\hbar\mathbf k)u$, the kinetic energy acting on $u$ is

$$\frac{(\mathbf p+\hbar\mathbf k)^2}{2m_0}=\frac{p^2}{2m_0}+\frac{\hbar}{m_0}\mathbf k\cdot\mathbf p+\frac{\hbar^2k^2}{2m_0}.$$

The first term, together with $V$ and the spin-orbit coupling, gives the levels at $\mathbf k=0$. The last term is a multiple of the identity. It is dropped now and restored in part (g).

Symmetry fixes the matrix elements of $\mathbf p$. A twofold rotation about $x$ reverses $Y$ and $Z$ but leaves $S$ and $p_x$ unchanged, so $p_x$ connects $S$ to $X$ alone. Threefold rotations give the same constant for the other axes:

$$\langle S|p_j|X_l\rangle=\frac{im_0P}{\hbar}\delta_{jl}.$$

Within the p orbitals, the twofold rotations leave only elements such as $\langle X|p_y|Z\rangle$. Between real functions $\mathbf p$ is imaginary and Hermitian, hence antisymmetric, which requires $\langle X|p_y|Z\rangle=-\langle Z|p_y|X\rangle$. The mirror that exchanges $x$ and $z$ requires the two elements to be equal. They therefore vanish. Antisymmetry also gives $\langle S|\mathbf p|S\rangle=0$.

The operator $\mathbf k\cdot\mathbf p$ does not act on spin, so

$$\langle S\,s|H|X_j\,s'\rangle=\frac{\hbar}{m_0}\,k_j\,\frac{im_0P}{\hbar}\,\delta_{ss'}=iPk_j\,\delta_{ss'}.$$

Let $\mathbf n=\mathbf k/k$ and define the longitudinal orbital $|n\rangle=\sum_jn_j|X_j\rangle$. Its coupling to $S$ is $iPk\sum_jn_j^2=iPk$. An orbital $\sum_jt_j|X_j\rangle$ with $\mathbf t\perp\mathbf n$ has coupling $iPk\,\mathbf n\cdot\mathbf t=0$. Thus $S$ couples to the p orbital that points along $\mathbf k$, with the same spin.

The spin-orbit coupling in the p shell has the form $(\Delta/3)\,\mathbf L\cdot\boldsymbol\sigma$, where

$$(L_j)_{ab}=-i\epsilon_{jab}$$

are the matrices of unit angular momentum in the basis $X,Y,Z$. With the shell's centre placed at $-\Delta/3$, the p block is

$$H_p=\frac{\Delta}{3}\left(\mathbf L\cdot\boldsymbol\sigma-1\right).$$

The $S$ block is $E_g$ times the $2\times2$ identity. Spin-orbit coupling does not mix $S$ with the p states at $\mathbf k=0$, because $\Gamma_6$ differs in symmetry from $\Gamma_7$ and $\Gamma_8$.

## Part (b)

**Question.** What fraction of the longitudinal orbital belongs to $\Gamma_8$, and does it depend on the direction of $\mathbf k$?

**Answer.** Let $\mathbf J=\mathbf L+\boldsymbol\sigma/2$, in units of $\hbar$. Squaring gives $J^2=L^2+\tfrac34+\mathbf L\cdot\boldsymbol\sigma$, and $L^2=2$. Hence

$$\mathbf L\cdot\boldsymbol\sigma=j(j+1)-\frac{11}{4}=\begin{cases}+1,&j=\tfrac32\\-2,&j=\tfrac12.\end{cases}$$

The p block then has energy $0$ for the four states with $j=\tfrac32$, which form $\Gamma_8$, and $-\Delta$ for the two with $j=\tfrac12$, which form $\Gamma_7$. This agrees with the stated levels.

The operator

$$Q=\frac{\mathbf L\cdot\boldsymbol\sigma+2}{3}$$

equals 1 on $\Gamma_8$ and 0 on $\Gamma_7$, so it is the projector onto $\Gamma_8$. For the longitudinal orbital,

$$\langle n|L_j|n\rangle=-i\sum_{ab}\epsilon_{jab}n_an_b=0,$$

because an antisymmetric symbol is summed with a symmetric product. The term $\mathbf L\cdot\boldsymbol\sigma$ therefore contributes nothing, whatever the two spins are:

$$\langle n\,s|Q|n\,s'\rangle=\frac23\,\delta_{ss'}.$$

Two thirds of the longitudinal orbital lies in $\Gamma_8$ and one third in $\Gamma_7$, for every direction. The bands of this model are accordingly isotropic.

## Part (c)

**Question.** Remove $\Gamma_7$ by letting $\Delta\to\infty$. Find the six bands at $E_g=0$, and evaluate any velocity that appears.

**Answer.** The projected longitudinal states have squared norm $2/3$ and are orthogonal for opposite spins. Normalized, they are

$$|\ell\,s\rangle=\sqrt{\tfrac32}\;Q|n\,s\rangle .$$

For any state $|\phi\rangle$ in $\Gamma_8$, part (a) gives $\langle S\,s|H|\phi\rangle=iPk\langle n\,s|\phi\rangle$. Since $Q|\phi\rangle=|\phi\rangle$, this can be written

$$\langle S\,s|H|\phi\rangle=iPk\,\langle n\,s|Q|\phi\rangle=i\sqrt{\tfrac23}\,Pk\,\langle\ell\,s|\phi\rangle.$$

The quartet thus divides into two parts. Two states, $|\ell\uparrow\rangle$ and $|\ell\downarrow\rangle$, couple to $S$ with strength $\sqrt{2/3}\,Pk$. The two states orthogonal to them do not couple at all, and they stay at $E=0$ for every $\mathbf k$.

For each spin label, the coupled states form the block

$$\begin{pmatrix}E_g&i\sqrt{2/3}\,Pk\\-i\sqrt{2/3}\,Pk&0\end{pmatrix},\qquad E(E-E_g)=\frac23P^2k^2 .$$

At $E_g=0$ this gives $E=\pm\sqrt{2/3}\,Pk$. With the slope written as $\hbar c$, where $c$ is a band velocity and not the speed of light, the six bands are

$$E=+\hbar ck,\qquad E=-\hbar ck,\qquad E=0,\qquad\text{each twice.}$$

There is an upper cone and a lower cone with a common apex, and a flat band through the apex. The velocity follows from $P^2=\hbar^2E_p/(2m_0)$:

$$c^2=\frac{2P^2}{3\hbar^2}=\frac23\cdot\frac{E_p}{2m_0}=\frac{E_p}{3m_0},\qquad c=\sqrt{\frac{E_p}{3m_0}} .$$

For $E_p=18.8$ eV, the coupling is $P=0.8463$ eV nm. The slope is

$$\hbar c=\sqrt{\tfrac23}\times0.8463\ \text{eV nm}=0.6910\ \text{eV nm},$$

which corresponds to $c=1.05\times10^6$ m/s. At $k=0.10$ nm$^{-1}$ the cones lie at $\pm69.1$ meV.

The eigenvectors show why the slope is finite at the apex. For the upper and lower cones they are $(|S\,s\rangle\mp i|\ell\,s\rangle)/\sqrt2$. Because the two levels are degenerate, an arbitrarily small coupling mixes them equally, and the energy shift is of first order in $k$.

## Part (d)

**Question.** Identify the states of the flat band, and explain physically why they do not disperse.

**Answer.** Take $\mathbf k$ along $z$. The flat states lie in $\Gamma_8$ and contain no $Z$ orbital. From the matrices of part (a), $L_zX=iY$ and $L_zY=-iX$, so

$$L_z(X+iY)=iY+X=+(X+iY),$$

and similarly $X-iY$ has $L_z=-1$. The states

$$\frac{1}{\sqrt2}(X+iY)\uparrow,\qquad\frac{1}{\sqrt2}(X-iY)\downarrow$$

have $J_z=+\tfrac32$ and $-\tfrac32$. Such values occur for $j=\tfrac32$ and not for $j=\tfrac12$, so both states belong to $\Gamma_8$. They are the heavy-hole states. By isotropy, the result for another direction is obtained by rotation: the angular momentum along $\mathbf k$ is $\pm\tfrac32$.

The cone states have $\pm\tfrac12$. This is the value for $S$ with one spin, and the longitudinal orbital adds no orbital angular momentum along $\mathbf k$. The coupling $\mathbf k\cdot\mathbf p$ is unchanged by rotations about $\mathbf k$, so it conserves this component. A heavy hole would need an s state with component $\pm\tfrac32$, and there is none.

The flatness therefore does not depend on $E_g$. It holds on both sides of the gapless composition within this model. The linear cones do depend on $E_g$, as the next part shows.

## Part (e)

**Question.** Still without $\Gamma_7$, move the composition slightly so that $E_g\ne0$. What happens to the cones for each sign of $E_g$? Evaluate the case $E_g=20$ meV.

**Answer.** The quadratic equation of part (c) has the solutions

$$E_\pm=\frac{E_g}{2}\pm\sqrt{\frac{E_g^2}{4}+\hbar^2c^2k^2}.$$

For $\hbar ck\ll|E_g|/2$ the root is expanded as

$$\sqrt{\frac{E_g^2}{4}+\hbar^2c^2k^2}\simeq\frac{|E_g|}{2}+\frac{\hbar^2c^2k^2}{|E_g|}.$$

The linear term is gone, and the slope at $k=0$ is zero. The coincidence of the levels is thus necessary for the cones.

For $E_g>0$, the order found in CdTe, the upper band starts from $\Gamma_6$:

$$E_+\simeq E_g+\frac{\hbar^2c^2k^2}{E_g}.$$

Comparison with $\hbar^2k^2/(2m)$ gives the band-edge mass

$$m=\frac{E_g}{2c^2}=\frac{3E_g}{2E_p}\,m_0 .$$

The lower band starts from $\Gamma_8$ and curves downward with the same magnitude of mass. It is the light-hole band.

For $E_g<0$, the order found in HgTe, the upper band starts from $\Gamma_8$ at $E=0$, where it touches the heavy-hole band. The lower band starts from $\Gamma_6$ at $-|E_g|$. There is still no energy gap between the upper band and the heavy holes, but the contact is parabolic. A vanishing gap alone does not produce the cones; $\Gamma_6$ must also meet $\Gamma_8$.

For $E_g=20$ meV the mass is

$$\frac{m}{m_0}=\frac{3\times0.020}{2\times18.8}=0.0016 .$$

At $k=0.10$ nm$^{-1}$ the square root is $\sqrt{10^2+69.10^2}=69.82$ meV, so the bands lie at

$$10+69.82=79.82\ \text{meV},\qquad10-69.82=-59.82\ \text{meV}.$$

Apart from the common shift $E_g/2$, they differ from the straight cones by 0.72 meV. This is the leading correction at large $k$, $E_g^2/(8\hbar ck)$. The gap rounds the apex over wave numbers up to about $|E_g|/(2\hbar c)=0.014$ nm$^{-1}$, and the cones reappear well beyond that.

## Part (f)

**Question.** Return to $E_g=0$ and restore $\Gamma_7$ at $-\Delta$. Is the velocity changed? Find the leading correction to the cones and compare it with the bands for $\Delta=1.0$ eV.

**Answer.** Let the state have amplitude $a$ on $|S\,s\rangle$ and a p part $|\phi\rangle$. The p component of the Schrödinger equation is

$$(E-H_p)|\phi\rangle=-iPk\,a\,|n\,s\rangle .$$

Since $H_p$ is $0$ on $\Gamma_8$ and $-\Delta$ on $\Gamma_7$,

$$|\phi\rangle=-iPk\,a\left[\frac{Q}{E}+\frac{1-Q}{E+\Delta}\right]|n\,s\rangle .$$

The $S$ component is $Ea=iPk\langle n\,s|\phi\rangle$. Inserting $|\phi\rangle$, with weights $2/3$ and $1/3$ from part (b), gives

$$E=P^2k^2\left[\frac{2}{3E}+\frac{1}{3(E+\Delta)}\right].$$

Opposite spins do not mix, because $Q$ has no element between them. Multiplication by $E(E+\Delta)$ yields

$$E^2(E+\Delta)=P^2k^2\left(E+\frac{2\Delta}{3}\right).$$

Let $\varepsilon=\hbar ck$, so that $P^2k^2=\tfrac32\varepsilon^2$, and let $u=E/\Delta$. Then

$$E^2=\varepsilon^2\,\frac{1+\frac32u}{1+u}=\varepsilon^2\left(1+\frac u2-\frac{u^2}{2}+\dots\right).$$

The square root is

$$E=\pm\varepsilon\left(1+\frac u4-\frac{9u^2}{32}+\dots\right),$$

where $-\tfrac{9}{32}$ is the sum of $-\tfrac14$ and $-\tfrac1{32}$. Now insert $u=\pm\varepsilon/\Delta+\varepsilon^2/(4\Delta^2)$ on the right. The third-order coefficient is $\tfrac1{16}-\tfrac9{32}=-\tfrac7{32}$, and

$$E=\pm\varepsilon+\frac{\varepsilon^2}{4\Delta}\mp\frac{7\varepsilon^3}{32\Delta^2}+\dots$$

The velocity at the apex is still $c$. Within the model, a finite $\Delta$ bends both cones upward. In the alloy the neglected bands contribute at the same order $k^2$, as noted in part (g).

Second-order perturbation theory gives the reason. A cone state is half $S$, and $S$ couples to $\Gamma_7$ with squared strength $P^2k^2/3$. The level at distance $\Delta$ below pushes the state up by

$$\frac12\cdot\frac{P^2k^2}{3\Delta}=\frac{\varepsilon^2}{4\Delta}.$$

The heavy holes remain at $E=0$: they lie wholly in $\Gamma_8$ and have no longitudinal part.

Numerical diagonalization of the $8\times8$ matrix of part (a) gives these energies in meV, with $k$ in nm$^{-1}$:

| $k$ | $\hbar ck$ | upper | lower |
|---|---|---|---|
| 0.02 | 13.82 | 13.87 | −13.77 |
| 0.05 | 34.55 | 34.84 | −34.24 |
| 0.10 | 69.10 | 70.23 | −67.83 |
| 0.20 | 138.21 | 142.45 | −132.81 |

At $k=0.10$ nm$^{-1}$ the quadratic term is 1.19 meV and predicts 70.30 and −67.91 meV. The cubic term, 0.07 meV in magnitude, lowers the first and raises the second, and accounts for most of what is left. Relative to the straight cones, the magnitude of the energy is 1.6% larger in the upper band and 1.8% smaller in the lower.

The opposite limit shows where the factor $2/3$ comes from. With $\Delta=0$ the equation becomes $E^3=P^2k^2E$, and the cones are $E=\pm Pk$, steeper by $\sqrt{3/2}$. The whole longitudinal orbital then takes part. Any nonzero $\Delta$ moves one third of it down to $-\Delta$, away from the apex, and for $\hbar ck\ll\Delta$ that part no longer contributes to the slope, which reduces $c^2$ from $E_p/(2m_0)$ to $E_p/(3m_0)$.

## Part (g)

**Question.** Restore the term $\hbar^2k^2/(2m_0)$. Which conclusions survive, and what does the model leave out of the heavy-hole band?

**Answer.** The term is the same for all basis states, so it adds one parabola to every band and leaves the eigenvectors unchanged. Its slope at $k=0$ is zero, and the apex velocity remains $c$. At $k=0.10$ nm$^{-1}$ it amounts to 0.38 meV, or 0.6% of the cone energy.

For the heavy holes it is the whole dispersion. The band becomes $E=+\hbar^2k^2/(2m_0)$ and bends upward, like that of a free electron. A hole band must bend downward, so the missing contribution has to come from the neglected bands. In second order, remote states $r$ with energies $E_r$ shift a heavy-hole state $h$ by

$$\delta E=-\frac{\hbar^2}{m_0^2}\sum_r\frac{|\langle r|\mathbf k\cdot\mathbf p|h\rangle|^2}{E_r}.$$

States above the apex, with $E_r>0$, push the band down. If their effect exceeds the free-electron term, the result is a finite heavy-hole mass $m_h$. Its value generally depends on the direction of $\mathbf k$, because the crystal is cubic and the isotropy found in part (b) belongs to the truncated model. Along a fixed direction, to this order and leaving aside the small terms linear in $k$ described below,

$$E_h=-\frac{\hbar^2k^2}{2m_h}.$$

The band is then flat in comparison with the cones as long as

$$\frac{|E_h|}{\hbar ck}=\frac{\hbar k}{2m_hc}\ll1 .$$

Zinc blende has no inversion centre, and its symmetry also allows a spin-orbit term linear in $k$ within $\Gamma_8$, which the model omits. For a coefficient of 2.5 to 7.5 meV nm it splits the heavy-hole doublet away from the cube axes by about $\pm0.3$ to $\pm1$ meV at $k=0.10$ nm$^{-1}$, comparable to the parabola. The ratio $|E_h|/(\hbar ck)$ then tends to a value of order 1% as $k\to0$, not to zero.

The flat band is thus a property of the truncated model and an approximation for the alloy. The same holds for the straightness of the cones, which needs $\hbar ck\ll\Delta$ and negligible remote-band terms. These terms are of order $k^2$, like the correction of part (f), and oppose it. With remote-band parameters of the size used for HgTe ($\gamma_1=4.1$, $\gamma_2=0.5$, $\gamma_3=1.3$), the common upward shift of the cones at $k=0.10$ nm$^{-1}$ drops from 1.2 meV to between 0.1 and 0.4 meV, depending on direction. At very small $k$ the alloy must also be tuned well enough that $|E_g|\ll2\hbar ck$. Between these limits the spectrum is close to that of part (c): two cones with velocity $\sqrt{E_p/(3m_0)}$ and a nearly dispersionless heavy-hole band.

Numbers in the example were calculated in double precision.
